# Signs and Traces of the Unrelaxed MP2 Density Blocks: a numerical check

```python
"""
Result under test: the occupied (oo) and virtual (vv) blocks of the unrelaxed
MP2 density correction D, with gamma_pq = <a+_p a_q>, are
  D_ij = -1/2 sum_kab t_ik^ab conj(t_jk^ab)
  D_ab = +1/2 sum_ijc conj(t_ij^ac) t_ij^bc
with t_ij^ab = <ab||ij> / (e_i + e_j - e_a - e_b).
Their traces are -2N and +2N, N = 1/4 sum |t|^2 being the squared norm of the
first-order wavefunction; D_oo is negative and D_vv positive semidefinite.
i,j,k: occupied; a,b,c: virtual; e: orbital energies. Hartree atomic units.
Models A and B: exact diagonalization of H = F + lam*V, differentiated in lam.
Cd atom: closed-shell formulas against derivatives of the MP2 energy.
"""
import numpy as np
from pyscf import gto, scf, mp, ao2mo


def annihilators(n_orb):
    """Jordan-Wigner matrices of the annihilation operators."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    result = []
    for p in range(n_orb):
        matrix = np.eye(1)
        for q in range(n_orb):
            factor = sign if q < p else (lower if q == p else np.eye(2))
            matrix = np.kron(matrix, factor)
        result.append(matrix)
    return result


def random_interaction(n_orb, rng):
    """Antisymmetrized Hermitian complex integrals w[p,q,r,s] = <pq||rs>."""
    shape = (n_orb,) * 4
    g = 0.1 * (rng.normal(size=shape) + 1j * rng.normal(size=shape))
    g = g - g.transpose(1, 0, 2, 3)
    g = g - g.transpose(0, 1, 3, 2)
    return 0.5 * (g + g.transpose(2, 3, 0, 1).conj())


def exact_density_orders(eps, n_occ, w, step=0.01):
    """First- and second-order coefficients of the exact density in lam."""
    n_orb = len(eps)
    a = annihilators(n_orb)
    number = sum(x.T @ x for x in a)
    sector = np.where(np.abs(np.diag(number) - n_occ) < 1e-9)[0]
    fock = sum(e * x.T @ x for e, x in zip(eps, a))
    pairs = [(p, q) for p in range(n_orb) for q in range(p + 1, n_orb)]
    pair_op = {(p, q): a[q] @ a[p] for p, q in pairs}
    v = np.zeros(fock.shape, dtype=complex)
    for p, q in pairs:
        right = sum(w[p, q, r, s] * pair_op[r, s] for r, s in pairs)
        v += pair_op[p, q].T @ right
    mean_field = sum(w[:, i, :, i] for i in range(n_occ))
    for p in range(n_orb):
        for q in range(n_orb):
            v -= mean_field[p, q] * (a[p].T @ a[q])
    block = np.ix_(sector, sector)

    def density(lam):
        vectors = np.linalg.eigh(fock[block] + lam * v[block])[1]
        psi = np.zeros(len(fock), dtype=complex)
        psi[sector] = vectors[:, 0]
        removed = np.array([x @ psi for x in a])
        return removed.conj() @ removed.T

    zero = density(0.0)

    def even(h):
        return (0.5 * (density(h) + density(-h)) - zero) / h**2

    first = (density(step) - density(-step)) / (2 * step)
    second = (4 * even(step / 2) - even(step)) / 3
    return first, second


def amplitude_blocks(eps, n_occ, w):
    """D_oo, D_vv and N from first-order amplitudes."""
    eo, ev = eps[:n_occ], eps[n_occ:]
    gap = (eo[:, None, None, None] + eo[None, :, None, None]
           - ev[None, None, :, None] - ev[None, None, None, :])
    t = w[n_occ:, n_occ:, :n_occ, :n_occ].transpose(2, 3, 0, 1) / gap
    d_oo = -0.5 * np.einsum('ikab,jkab->ij', t, t.conj())
    d_vv = 0.5 * np.einsum('ijac,ijbc->ab', t.conj(), t)
    return d_oo, d_vv, 0.25 * np.sum(np.abs(t)**2)


def fmt(values, digits=6):
    return ' '.join(f'{x:.{digits}f}' for x in values)


rng = np.random.default_rng(7)

# Model A: three electrons, four virtual spin orbitals
eps_a = np.array([-1.5, -1.2, -1.0, 0.3, 0.5, 0.8, 1.1])
w_a = random_interaction(7, rng)
first, second = exact_density_orders(eps_a, 3, w_a)
d_oo, d_vv, norm_a = amplitude_blocks(eps_a, 3, w_a)
exact_oo, exact_vv, exact_ov = second[:3, :3], second[3:, 3:], second[:3, 3:]
dev_a = max(np.abs(exact_oo - d_oo).max(), np.abs(exact_vv - d_vv).max())
eig_oo, eig_vv = np.linalg.eigvalsh(exact_oo), np.linalg.eigvalsh(exact_vv)
assert dev_a < 1e-6
assert np.abs(first).max() < 1e-3      # remainder is of order step squared
assert np.abs(exact_ov).max() > 1e-3   # the true second-order ov block exists
assert abs(np.trace(exact_oo).real + 2 * norm_a) < 1e-6
assert abs(np.trace(exact_vv).real - 2 * norm_a) < 1e-6
assert eig_oo.max() < 1e-6 and eig_vv.min() > -1e-6
assert max(-eig_oo.min(), eig_vv.max()) < norm_a + 1e-6
print('MODEL A: 3 electrons, 7 spin orbitals, random complex interaction')
print('A orbital energies (hartree):', fmt(eps_a, 1))
print(f'A squared norm N of first-order wavefunction: {norm_a:.6f}')
print('A eigenvalues of D_oo, exact diagonalization:', fmt(eig_oo))
print('A eigenvalues of D_oo, amplitudes:', fmt(np.linalg.eigvalsh(d_oo)))
print('A eigenvalues of D_vv, exact diagonalization:', fmt(eig_vv))
print('A eigenvalues of D_vv, amplitudes:', fmt(np.linalg.eigvalsh(d_vv)))
print(f'A traces of exact blocks, oo and vv: {np.trace(exact_oo).real:.6f}'
      f' {np.trace(exact_vv).real:.6f}')
print(f'A largest deviation between the two routes: {dev_a:.1e}')
print(f'A largest element of exact second-order ov block: '
      f'{np.abs(exact_ov).max():.6f}')

# Model B: two electrons, three virtual spin orbitals
eps_b = np.array([-1.2, -1.0, 0.3, 0.5, 0.8])
w_b = random_interaction(5, rng)
second_b = exact_density_orders(eps_b, 2, w_b)[1]
boo, bvv, norm_b = amplitude_blocks(eps_b, 2, w_b)
eig_boo = np.linalg.eigvalsh(second_b[:2, :2])
eig_bvv = np.linalg.eigvalsh(second_b[2:, 2:])
assert np.abs(second_b[:2, :2] - boo).max() < 1e-6
assert np.abs(second_b[2:, 2:] - bvv).max() < 1e-6
assert abs(eig_bvv[0]) < 1e-6 and eig_bvv[1] > 1e-3
assert np.abs(eig_boo + norm_b).max() < 1e-6
print('MODEL B: 2 electrons, 3 virtual spin orbitals')
print('B orbital energies (hartree):', fmt(eps_b, 1))
print(f'B squared norm N: {norm_b:.6f}')
print('B exact eigenvalues of D_oo:', fmt(eig_boo))
print('B exact eigenvalues of D_vv:', fmt(np.abs(np.round(eig_bvv, 6))))


# Model C: one pair excitation, reference and doubly excited determinant
def pair_occupation(coupling, excitation):
    h = np.array([[0.0, coupling], [coupling, excitation]])
    return np.linalg.eigh(h)[1][0, 0]**2


coupling, excitation = 0.3, 0.2
t_pair = -coupling / excitation
weak = 1e-3
ratio = (1 - pair_occupation(weak, excitation)) / (weak / excitation)**2
assert abs(ratio - 1) < 1e-3
assert 1 - t_pair**2 < 0 < pair_occupation(coupling, excitation) < 1
print('MODEL C: one strongly coupled pair excitation')
print(f'C coupling and excitation energy (hartree): {coupling} {excitation}')
print(f'C amplitude and N: {t_pair:.3f} {t_pair**2:.3f}')
print(f'C occupation per spin orbital, unrelaxed MP2: {1 - t_pair**2:.4f}')
print(f'C occupation, normalized first-order wavefunction: '
      f'{1 / (1 + t_pair**2):.4f}')
print(f'C occupation, exact two-state: '
      f'{pair_occupation(coupling, excitation):.4f}')

# Cd atom, closed-shell RHF and MP2
mol = gto.M(atom='Cd 0 0 0', basis='def2-tzvp', ecp='def2-tzvp', verbose=0)
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, 100
mf.kernel()
assert mf.converged and mol.nelectron == 20
no = mol.nelectron // 2
co, cv = mf.mo_coeff[:, :no], mf.mo_coeff[:, no:]
eo, ev = mf.mo_energy[:no], mf.mo_energy[no:]
nv = len(ev)
eri = mol.intor('int2e', aosym='s8')
ovov = ao2mo.general(eri, (co, cv, co, cv), compact=False)
ovov = ovov.reshape(no, nv, no, nv)


def mp2_energy(f_oo, f_vv):
    """MP2 energy at fixed orbitals for given diagonal blocks of F."""
    e_o, u_o = np.linalg.eigh(f_oo)
    e_v, u_v = np.linalg.eigh(f_vv)
    k = np.einsum('iajb,ip,aq,jr,bs->pqrs', ovov, u_o, u_v, u_o, u_v,
                  optimize=True)
    gap = (e_o[:, None, None, None] - e_v[None, :, None, None]
           + e_o[None, None, :, None] - e_v[None, None, None, :])
    return np.sum(k * (2 * k - k.transpose(0, 3, 2, 1)) / gap)


def energy_slope(h_oo, h_vv, xi=1e-5):
    f_oo, f_vv = np.diag(eo), np.diag(ev)
    plus = mp2_energy(f_oo + xi * h_oo, f_vv + xi * h_vv)
    minus = mp2_energy(f_oo - xi * h_oo, f_vv - xi * h_vv)
    return (plus - minus) / (2 * xi)


gap = (eo[:, None, None, None] + eo[None, :, None, None]
       - ev[None, None, :, None] - ev[None, None, None, :])
t = ovov.transpose(0, 2, 1, 3) / gap
t_swap = t.transpose(0, 1, 3, 2)
doo = -2 * np.einsum('ikab,jkab->ij', t, 2 * t - t_swap, optimize=True)
dvv = 2 * np.einsum('ijac,ijbc->ab', t, 2 * t - t_swap, optimize=True)
norm = np.sum(t * (2 * t - t_swap))

# Singlet (even) and triplet (odd) pair parts give explicit Gram matrices
even_t, odd_t = 0.5 * (t + t_swap), 0.5 * (t - t_swap)
gram_o = sum(f * np.einsum('ikab,jkab->ij', x, x, optimize=True)
             for f, x in ((1, even_t), (3, odd_t)))
gram_v = sum(f * np.einsum('ijac,ijbc->ab', x, x, optimize=True)
             for f, x in ((1, even_t), (3, odd_t)))
assert np.abs(doo + 2 * gram_o).max() < 1e-10
assert np.abs(dvv - 2 * gram_v).max() < 1e-10
singlet, triplet = np.sum(even_t**2), 3 * np.sum(odd_t**2)

# Energy derivatives: random, uniform and r^2 perturbations
h_o, h_v = rng.normal(size=(no, no)), rng.normal(size=(nv, nv))
h_o, h_v = 0.5 * (h_o + h_o.T), 0.5 * (h_v + h_v.T)
slope_random = energy_slope(h_o, h_v)
formula_random = np.sum(doo * h_o) + np.sum(dvv * h_v)
assert abs(slope_random - formula_random) < 1e-5
zero_o, zero_v = np.zeros((no, no)), np.zeros((nv, nv))
slope_occ = energy_slope(np.eye(no), zero_v)
slope_vir = energy_slope(zero_o, np.eye(nv))
assert abs(slope_occ - np.trace(doo)) < 1e-6
assert abs(slope_vir - np.trace(dvv)) < 1e-6
assert abs(slope_occ + 2 * norm) < 1e-6 and abs(slope_vir - 2 * norm) < 1e-6
r2 = mol.intor('int1e_r2')
r2_oo, r2_vv = co.T @ r2 @ co, cv.T @ r2 @ cv
r2_occ, r2_vir = np.sum(doo * r2_oo), np.sum(dvv * r2_vv)
slope_r2 = energy_slope(r2_oo, r2_vv)
assert abs(slope_r2 - r2_occ - r2_vir) < 1e-4  # central-difference error

# Separate implementation of the MP2 density
pt = mp.MP2(mf)
pt.kernel()
rdm = pt.make_rdm1()
e2 = mp2_energy(np.diag(eo), np.diag(ev))
assert abs(pt.e_corr - e2) < 1e-7
assert np.abs(rdm[:no, :no] - 2 * np.eye(no) - doo).max() < 1e-7
assert np.abs(rdm[no:, no:] - dvv).max() < 1e-7
assert np.abs(rdm[:no, no:]).max() < 1e-10
assert np.linalg.eigvalsh(rdm[:no, :no]).max() < 2 + 1e-10
assert np.linalg.eigvalsh(rdm[no:, no:]).min() > -1e-10

# Angular momentum labels
ao_l = np.concatenate([
    [mol.bas_angular(b)] * ((2 * mol.bas_angular(b) + 1) * mol.bas_nctr(b))
    for b in range(mol.nbas)])
overlap = mol.intor('int1e_ovlp')


def dominant_l(c):
    weights = [c[ao_l == l] @ overlap[np.ix_(ao_l == l, ao_l == l)]
               @ c[ao_l == l] for l in range(ao_l.max() + 1)]
    return int(np.argmax(weights))


def degenerate_groups(values, tol=1e-5):
    cuts = np.where(np.abs(np.diff(values)) > tol)[0] + 1
    return np.split(np.arange(len(values)), cuts)


letters = 'spdfgh'
seen, shell = {}, []
for i in range(no):   # the 28-electron core ends with 3s, 3p and 3d
    l = dominant_l(co[:, i])
    shell.append(f'{4 + seen.get(l, 0) // (2 * l + 1)}{letters[l]}')
    seen[l] = seen.get(l, 0) + 1
shell = np.array(shell)

print('CD ATOM: RHF and MP2, def2-TZVP with effective core potential')
print(f'Cd core electrons replaced, electrons correlated: '
      f'{mol.atom_nelec_core(0)} {mol.nelectron}')
print(f'Cd occupied and virtual spatial orbitals: {no} {nv}')
print(f'Cd RHF energy (hartree): {mf.e_tot:.6f}')
print(f'Cd MP2 correlation energy (hartree): {e2:.6f}')
print(f'Cd squared norm N: {norm:.6f}')
print(f'Cd singlet-pair and triplet-pair parts of N: '
      f'{singlet:.6f} {triplet:.6f}')
print(f'Cd trace of D_oo and of D_vv (electrons): '
      f'{np.trace(doo):.6f} {np.trace(dvv):.6f}')
print(f'Cd dE2/dxi, shift of occupied, of virtual levels: '
      f'{slope_occ:.6f} {slope_vir:.6f}')
print(f'Cd random perturbation, slope and Tr(D h): '
      f'{slope_random:.6f} {formula_random:.6f}')
occ_val, occ_vec = np.linalg.eigh(doo)
for group in degenerate_groups(occ_val):
    vec = occ_vec[:, group[0]]
    name = shell[np.argmax(np.abs(vec))]
    weight = np.sum(vec[shell == name]**2)
    print(f'Cd occupied natural {name} x{len(group)}: occupation '
          f'{2 + occ_val[group].mean():.6f}, canonical-shell weight '
          f'{weight:.4f}')
vir_val, vir_vec = np.linalg.eigh(dvv)
vir_val, vir_vec = vir_val[::-1], vir_vec[:, ::-1]
for group in degenerate_groups(vir_val)[:5]:
    l = dominant_l(cv @ vir_vec[:, group[0]])
    print(f'Cd virtual natural {letters[l]} x{len(group)}: occupation '
          f'{vir_val[group].mean():.6f}, group total '
          f'{vir_val[group].sum():.6f}')
print(f'Cd eigenvalues nearest zero, D_oo and D_vv: '
      f'{occ_val.max():.2e} {vir_val.min():.2e}')
print(f'Cd RHF <r^2>, all 20 electrons (bohr^2): {2 * np.trace(r2_oo):.4f}')
print(f'Cd unrelaxed change of <r^2> (no ov block), oo part, vv part, sum (bohr^2): '
      f'{r2_occ:.5f} {r2_vir:.5f} {r2_occ + r2_vir:.5f}')
print(f'Cd same sum from energy derivative at fixed orbitals (bohr^2): {slope_r2:.5f}')
print('checks complete')
```

Running it gives:

```
MODEL A: 3 electrons, 7 spin orbitals, random complex interaction
A orbital energies (hartree): -1.5 -1.2 -1.0 0.3 0.5 0.8 1.1
A squared norm N of first-order wavefunction: 0.036860
A eigenvalues of D_oo, exact diagonalization: -0.034601 -0.030768 -0.008352
A eigenvalues of D_oo, amplitudes: -0.034601 -0.030768 -0.008352
A eigenvalues of D_vv, exact diagonalization: 0.002790 0.008213 0.029360 0.033357
A eigenvalues of D_vv, amplitudes: 0.002790 0.008213 0.029360 0.033357
A traces of exact blocks, oo and vv: -0.073721 0.073721
A largest deviation between the two routes: 3.8e-11
A largest element of exact second-order ov block: 0.032657
MODEL B: 2 electrons, 3 virtual spin orbitals
B orbital energies (hartree): -1.2 -1.0 0.3 0.5 0.8
B squared norm N: 0.027173
B exact eigenvalues of D_oo: -0.027173 -0.027173
B exact eigenvalues of D_vv: 0.000000 0.027173 0.027173
MODEL C: one strongly coupled pair excitation
C coupling and excitation energy (hartree): 0.3 0.2
C amplitude and N: -1.500 2.250
C occupation per spin orbital, unrelaxed MP2: -1.2500
C occupation, normalized first-order wavefunction: 0.3077
C occupation, exact two-state: 0.6581
CD ATOM: RHF and MP2, def2-TZVP with effective core potential
Cd core electrons replaced, electrons correlated: 28 20
Cd occupied and virtual spatial orbitals: 10 30
Cd RHF energy (hartree): -166.883923
Cd MP2 correlation energy (hartree): -0.497200
Cd squared norm N: 0.096699
Cd singlet-pair and triplet-pair parts of N: 0.056649 0.040050
Cd trace of D_oo and of D_vv (electrons): -0.193398 0.193398
Cd dE2/dxi, shift of occupied, of virtual levels: -0.193398 0.193398
Cd random perturbation, slope and Tr(D h): -0.064915 -0.064915
Cd occupied natural 5s x1: occupation 1.940893, canonical-shell weight 0.9966
Cd occupied natural 4d x5: occupation 1.977604, canonical-shell weight 1.0000
Cd occupied natural 4p x3: occupation 1.993595, canonical-shell weight 1.0000
Cd occupied natural 4s x1: occupation 1.996907, canonical-shell weight 0.9966
Cd virtual natural p x3: occupation 0.019858, group total 0.059574
Cd virtual natural d x5: occupation 0.010106, group total 0.050529
Cd virtual natural f x7: occupation 0.008924, group total 0.062469
Cd virtual natural s x1: occupation 0.006928, group total 0.006928
Cd virtual natural p x3: occupation 0.003047, group total 0.009142
Cd eigenvalues nearest zero, D_oo and D_vv: -3.09e-03 8.97e-09
Cd RHF <r^2>, all 20 electrons (bohr^2): 49.6267
Cd unrelaxed change of <r^2> (no ov block), oo part, vv part, sum (bohr^2): -0.88895 1.01089 0.12195
Cd same sum from energy derivative at fixed orbitals (bohr^2): 0.12195
checks complete
```
